# Two Derivations of the Hanai-Bruggeman Equation for Dispersed Spheres: a numerical check

```python
"""
Result under test (Hanai-Bruggeman equation):
    (e_p - e)/(e_p - e_m) * (e_m/e)**(1/3) = 1 - phi
e_m, e_p, e : relative permittivity of matrix, spheres and composite
phi         : total volume fraction of spheres, added in small portions,
              each portion much larger in size than all earlier spheres.
The independent road integrates the radial field equation of a coated ball,
uses its effective permittivity as the next host, and counts volumes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad

OPTIONS = dict(method="DOP853", rtol=1e-10, atol=1e-13)


def coated_ball(e_host, e_sphere, share, dim=3):
    """Effective permittivity and inner field of a unit sphere in a host shell.

    Potential = R(r) cos(theta); flux F = r**(dim-1) * e * dR/dr is continuous.
    dim=2 describes a cylinder across the field.
    """
    outer = share ** (-1.0 / dim)
    start = 0.1
    state = np.array([start, e_sphere * start ** (dim - 1)], dtype=complex)
    inner_potential = None
    for r1, r2, e in ((start, 1.0, e_sphere), (1.0, outer, e_host)):
        def slope(r, y, e=e):
            return np.array([y[1] / (r ** (dim - 1) * e),
                             (dim - 1) * e * r ** (dim - 3) * y[0]])
        state = solve_ivp(slope, (r1, r2), state, **OPTIONS).y[:, -1]
        if inner_potential is None:
            inner_potential = state[0]
    e_eff = state[1] / (outer ** (dim - 2) * state[0])
    return e_eff, inner_potential / (state[0] / outer)


def successive_additions(e_m, e_p, phi, portions, dim=3):
    """Add spheres in equal shares of the current volume; count volumes."""
    total, particles, e = 1.0, 0.0, e_m
    share = 1 - (1 - phi) ** (1 / portions)
    for _ in range(portions):
        added = share * total / (1 - share)
        e = coated_ball(e, e_p, added / (total + added), dim)[0]
        total += added
        particles += added
    assert abs(particles / total - phi) < 1e-12
    return e


def extrapolated(e_m, e_p, phi, dim=3):
    """Remove errors of order 1/n and 1/n**2 from n = 8, 16, 32 portions."""
    a, b, c = (successive_additions(e_m, e_p, phi, n, dim) for n in (8, 16, 32))
    return (4 * (2 * c - b) - (2 * b - a)) / 3, (a, b, c)


def hanai_root(e_m, e_p, phi):
    """Physical root of the cubed equation, written for x = e/e_p."""
    x0 = complex(e_m / e_p)
    k = (1 - phi) ** 3 * (1 - x0) ** 3 / x0
    target = (1 - phi) * (1 - x0) * x0 ** (-1 / 3)
    good = []
    for x in np.roots([1, -3, 3 + k, -1]):
        x = complex(x)
        miss = abs((1 - x) * x ** (-1 / 3) - target)
        if abs(np.angle(x)) < 0.75 * np.pi and miss < 1e-7 * abs(target):
            good.append(x)
    assert len(good) == 1, "the physical root must be unique"
    return good[0] * e_p


def differential_path(e_m, e_p, phi, dilute_old=True):
    """Integrate the law for small additions, with or without dilution."""
    def slope(p, y):
        rate = 3 * y * (e_p - y) / (e_p + 2 * y)
        return rate / (1 - p) if dilute_old else rate
    return solve_ivp(slope, (0, phi), np.array([e_m], dtype=complex),
                     **OPTIONS).y[0]


# ---- one sphere and the dilute law -------------------------------------
for contrast in (0.1, 10.0, 4.0 - 7.0j):
    f = 1e-4
    e_eff, inside = coated_ball(1.0, contrast, f)
    beta = (contrast - 1) / (contrast + 2)
    assert abs((e_eff - 1) / f - 3 * beta) < 5 * f
    assert abs(inside - 3 / (contrast + 2)) < 5 * f

# ---- successive additions against the integrated equation --------------
phi = 0.30
for pair in ((1.0, 0.1), (3.0 - 0.5j, 5.0 - 20.0j)):
    limit, _ = extrapolated(*pair, phi)
    root = hanai_root(*pair, phi)
    assert abs(limit / root - 1) < 1e-4
limit10, steps10 = extrapolated(1.0, 10.0, phi)
root10 = hanai_root(1.0, 10.0, phi).real
assert abs(limit10 / root10 - 1) < 1e-4


def measured_exponent(e, e_p):
    return np.log((1 - phi) * (e_p - 1) / (e_p - e)) / np.log(1 / e)


exponent_sphere = measured_exponent(limit10.real, 10.0)
cylinder10, _ = extrapolated(1.0, 10.0, phi, dim=2)
exponent_cylinder = measured_exponent(cylinder10.real, 10.0)
assert abs(exponent_sphere - 1 / 3) < 1e-3
assert abs(exponent_cylinder - 1 / 2) < 1e-3

# ---- dilution of the old particles is needed to reach e_p --------------
undiluted_end = differential_path(1.0, 10.0, 1.0, dilute_old=False)[-1].real
diluted_end = differential_path(1.0, 10.0, 1 - 1e-6)[-1].real
assert abs(diluted_end - 10) < 1e-3 and abs(undiluted_end - 10) > 1

# ---- branch rule for random lossy media --------------------------------
rng = np.random.default_rng(4)
for _ in range(12):
    size = 10 ** rng.uniform(-1, 2, 2)
    angle = rng.uniform(0, np.pi / 2, 2)
    em, ep = (complex(v) for v in size * np.exp(-1j * angle))
    fraction = rng.uniform(0.1, 0.8)
    path = differential_path(em, ep, fraction)
    assert abs(path[-1] / hanai_root(em, ep, fraction) - 1) < 1e-6
    assert np.all(np.diff(np.abs(np.angle(path / ep))) < 1e-8)

# ---- limits -------------------------------------------------------------
gain = (1 - phi) ** -3
assert abs(hanai_root(1.0, 1e6, phi) / gain - 1) < 1e-5
assert abs(hanai_root(1.0, 1e-6, phi) / (1 - phi) ** 1.5 - 1) < 1e-5
corrected = gain * (1 - 3 * (gain - 1) / 1e4)
assert abs(hanai_root(1.0, 1e4, phi) / corrected - 1) < 2e-6

# ---- mercury drops in silicone oil: rough typical inputs, SI inside -----
e_oil, sigma_oil, sigma_hg = 2.7, 1e-12, 1e6
frequency, field, strength = 1e3, 1e3, 1e7
radius, tension, viscosity = 10e-6, 0.4, 1.0
density_difference, barrier = 12500.0, 3.0 * sc.e
omega = 2 * np.pi * frequency
e_mix = e_oil * gain
sigma_mix = sigma_oil * gain
oil_complex = e_oil - 1j * sigma_oil / (omega * sc.epsilon_0)
mix_complex = hanai_root(oil_complex, 1e6 * oil_complex.real, phi)
assert abs(mix_complex.real / e_mix - 1) < 1e-4
# finite metal conductivity: size of the first correction
metal_correction = 3 * (e_mix - e_oil) * omega * sc.epsilon_0 / sigma_hg
skin_depth = np.sqrt(2 / (omega * sc.mu_0 * sigma_hg))


def class_model(number):
    """Conducting drops in a finite number of widely separated size classes.

    The interaction of close pairs within a class is left out.
    """
    share = 1 - (1 - phi) ** (1 / number)
    return e_oil * ((1 + 2 * share) / (1 - share)) ** number


for number in (1, 3):
    direct = successive_additions(e_oil, 1e9, phi, number).real
    assert abs(direct / class_model(number) - 1) < 1e-6
assert abs(class_model(10000) / e_mix - 1) < 1e-3

# field at the pole of an isolated conducting drop
pole = (coated_ball(1.0, 1e9, 1e-4)[1] * 1e9).real
assert abs(pole - 3) < 1e-3
nested_field = pole ** 3 * field
# field times diameter: mutual polarization lowers the voltage of an isolated
# pair, to about 6 mV at a 2 nm gap
drop_voltage = field * 2 * radius
critical_gap = drop_voltage / strength

# tunnelling conductance per area: sum over transverse momentum, two spins;
# flat film and free-electron mass, a rough value that depends exponentially
# on barrier, mass and gap
kappa = np.sqrt(2 * sc.m_e * barrier) / sc.hbar
decay = 2 * kappa * critical_gap
integral = quad(lambda s: s * np.exp(-decay * (np.sqrt(1 + s * s) - 1)), 0, 5,
                epsabs=1e-13)[0]
conductance = (2 * sc.e ** 2 / sc.h * kappa ** 2 / (2 * np.pi)
               * integral * np.exp(-decay))
admittance = omega * sc.epsilon_0 * e_oil / critical_gap
tunnel_ratio = conductance / admittance

electric_number = sc.epsilon_0 * e_mix * field ** 2 * radius / tension
gravity_number = density_difference * sc.g * radius ** 2 / tension
settling = 2 / 9 * density_difference * sc.g * radius ** 2 / viscosity
assert max(electric_number, gravity_number, tunnel_ratio) < 0.01
assert nested_field < strength and skin_depth > 100 * radius

# ---- output --------------------------------------------------------------
print("ROUND CONTRAST e_p/e_m = 10, phi = %.2f (dimensionless)" % phi)
for n, value in zip((8, 16, 32), steps10):
    print("e/e_m after %2d portions: %.5f" % (n, value.real))
print("e/e_m extrapolated: %.5f" % limit10.real)
print("e/e_m from the equation: %.5f" % root10)
print("factor (e_p-e)/(e_p-e_m): %.5f" % ((10 - root10) / 9))
print("factor (e_m/e)^(1/3): %.5f" % root10 ** (-1 / 3))
print("product of factors: %.5f" % ((10 - root10) / 9 * root10 ** (-1 / 3)))
print("measured exponent, spheres: %.5f" % exponent_sphere)
print("measured exponent, cylinders: %.5f" % exponent_cylinder)
print("e/e_m at phi=1 without dilution: %.3f" % undiluted_end)
print("e/e_m near phi=1 with dilution: %.3f" % diluted_end)
print("MERCURY IN SILICONE OIL, rough inputs")
print("oil permittivity: %.1f" % e_oil)
print("oil conductivity: %.1e S/m" % sigma_oil)
print("mercury conductivity: %.1e S/m" % sigma_hg)
print("frequency: %.1f kHz" % (frequency / 1e3))
print("applied field: %.0f V/cm" % (field / 100))
print("oil breakdown strength: %.2f MV/cm" % (strength / 1e8))
print("largest drop radius: %.0f um" % (radius * 1e6))
print("interfacial tension: %.1f N/m" % tension)
print("oil viscosity: %.1f Pa s" % viscosity)
print("density difference: %.1f g/cm3" % (density_difference / 1e3))
print("tunnel barrier: %.1f eV" % (barrier / sc.e))
print("gain (1-phi)^-3: %.4f" % gain)
print("composite permittivity: %.3f" % e_mix)
print("composite conductivity: %.2e S/m" % sigma_mix)
print("NEGLECTED EFFECTS")
for number in (1, 2, 3, 10, 100):
    print("permittivity, %3d size classes: %.3f" % (number, class_model(number)))
print("three classes against limit, close pairs left out: %.1f %%"
      % (100 * (class_model(3) / e_mix - 1)))
print("change for phi + 0.01: %.1f %%"
      % (100 * (((1 - phi) / (0.99 - phi)) ** 3 - 1)))
print("finite-metal relative correction: %.1e" % metal_correction)
print("skin depth in mercury: %.1f mm" % (skin_depth * 1e3))
print("pole field / applied field: %.3f" % pole)
print("nested pole field, 3 classes, locally uniform fields: %.0f V/cm" % (nested_field / 100))
print("applied field x largest drop diameter: %.0f mV" % (drop_voltage * 1e3))
print("gap where this voltage would give breakdown strength: %.1f nm" % (critical_gap * 1e9))
print("tunnel/capacitive admittance, flat film of that gap, very rough: %.1e" % tunnel_ratio)
print("electric/capillary stress scale, mean applied field only: %.1e" % electric_number)
print("gravity/capillary stress: %.1e" % gravity_number)
print("Stokes speed, largest drop as an isolated rigid sphere: %.2f um/s" % (settling * 1e6))
print("all assertions hold")
```

Running it gives:

```
ROUND CONTRAST e_p/e_m = 10, phi = 0.30 (dimensionless)
e/e_m after  8 portions: 2.00355
e/e_m after 16 portions: 2.01510
e/e_m after 32 portions: 2.02100
e/e_m extrapolated: 2.02697
e/e_m from the equation: 2.02697
factor (e_p-e)/(e_p-e_m): 0.88589
factor (e_m/e)^(1/3): 0.79016
product of factors: 0.70000
measured exponent, spheres: 0.33333
measured exponent, cylinders: 0.50000
e/e_m at phi=1 without dilution: 4.524
e/e_m near phi=1 with dilution: 10.000
MERCURY IN SILICONE OIL, rough inputs
oil permittivity: 2.7
oil conductivity: 1.0e-12 S/m
mercury conductivity: 1.0e+06 S/m
frequency: 1.0 kHz
applied field: 10 V/cm
oil breakdown strength: 0.10 MV/cm
largest drop radius: 10 um
interfacial tension: 0.4 N/m
oil viscosity: 1.0 Pa s
density difference: 12.5 g/cm3
tunnel barrier: 3.0 eV
gain (1-phi)^-3: 2.9155
composite permittivity: 7.872
composite conductivity: 2.92e-12 S/m
NEGLECTED EFFECTS
permittivity,   1 size classes: 6.171
permittivity,   2 size classes: 6.789
permittivity,   3 size classes: 7.076
permittivity,  10 size classes: 7.593
permittivity, 100 size classes: 7.842
three classes against limit, close pairs left out: -10.1 %
change for phi + 0.01: 4.4 %
finite-metal relative correction: 8.6e-13
skin depth in mercury: 15.9 mm
pole field / applied field: 3.000
nested pole field, 3 classes, locally uniform fields: 270 V/cm
applied field x largest drop diameter: 20 mV
gap where this voltage would give breakdown strength: 2.0 nm
tunnel/capacitive admittance, flat film of that gap, very rough: 1.4e-04
electric/capillary stress scale, mean applied field only: 1.7e-09
gravity/capillary stress: 3.1e-05
Stokes speed, largest drop as an isolated rigid sphere: 2.72 um/s
all assertions hold
```
